**Inverse-cosine sputtering from a shallow escape layer**

For a straight ion track and a shallow escape layer, the yield per ion follows Y(θ)/Y(0) ≈ 1/cos θ, where θ is the angle of incidence from the surface normal. The program takes Y as proportional to the nuclear energy deposited with weight exp(−z/λ), where z is depth and λ the escape depth, for 5 keV argon on titanium with λ = 0.5 nm. It asserts that the scattering routine reproduces the Rutherford result and that the nuclear stopping power agrees with the universal fit within 6%. It also asserts the order of the slowing correction, the straight-track bound and the loss of the rise in a very thick layer. A collision simulation without deflection must agree with the track integral within 3%, and the recoil-spread formula and its exponent must agree with direct quadrature and a finite difference. At 60° the yield ratio is 1.96 for a straight, slowing ion and 2.19 when ions may deflect, against the ideal value of 2. At 85° the deflected-ion ratio is 4.1, far below the inverse cosine of 11.5, and 58% of the ions are seen to leave the target. These two grazing values belong to a model that starts each ion at the surface, so surface atoms cannot turn it away on approach; they are not predictions for a real target.

## Numerical verification

```python
# RESULT UNDER TEST: for a straight ion track and a shallow escape layer,
#   Y(theta)/Y(0) = 1/cos(theta)  (approximately, away from grazing incidence).
# Y: sputter yield per ion, taken proportional to the nuclear energy deposited
#    with weight w(z); z: depth; theta: incidence angle from the normal.
# lam: escape depth in w = exp(-z/lam); S: nuclear stopping power;
# Se: electronic stopping power; s: distance along track; c = cos(theta).
# Recoil spread: isotropic Gaussian, width sigma, forward shift delta.
# Units: nm, eV. Example: 5 keV Ar ions on Ti, random (amorphous) target.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, trapezoid
from scipy.interpolate import CubicSpline
from scipy.ndimage import map_coordinates
from scipy.stats import norm

Z1, M1, Z2, M2 = 18, 39.95, 22, 47.87      # Ar ion, Ti atom (masses in u)
E0, lam, density = 5000.0, 0.5, 4.5        # eV, nm, g/cm3 (rough)
n_atoms = density * 1e-21 / (M2 * const.atomic_mass * 1e3)   # atoms per nm3
bohr = const.physical_constants['Bohr radius'][0] * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
a_scr = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
gamma = 4 * M1 * M2 / (M1 + M2)**2
mass_ratio = M1 / M2


def reduced_energy(E):
    return a_scr * E * M2 / ((M1 + M2) * Z1 * Z2 * coulomb)


def universal_screening(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4028 * x) + 0.02817 * np.exp(-0.2016 * x))


def half_angle_sine_squared(eps, b, screening):
    """sin^2(half the centre-of-mass angle), from the orbit integral."""
    eps, b = np.broadcast_arrays(np.asarray(eps, float), np.asarray(b, float))
    low, high = np.full(eps.shape, 1e-12), b + 1 / eps
    for _ in range(65):                     # distance of closest approach
        mid = 0.5 * (low + high)
        outside = 1 - screening(mid) / (mid * eps) - (b / mid)**2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    nearest = high
    nodes, weights = np.polynomial.legendre.leggauss(48)
    total = np.zeros(eps.shape)
    for node, weight in zip(nodes, weights):
        angle = (node + 1) * np.pi / 4
        r = nearest / np.cos(angle)
        radial = 1 - screening(r) / (r * eps) - (b / r)**2
        total += weight * np.pi / 4 * np.sin(angle) / np.sqrt(radial)
    return np.sin(0.5 * (np.pi - 2 * b / nearest * total))**2


# Scattering routine against the exact Rutherford angle (no screening)
b_test = np.array([0.2, 1.0, 4.0])
rutherford = 1 / (1 + (2 * 0.7 * b_test)**2)
found = half_angle_sine_squared(0.7, b_test, lambda x: np.ones_like(x))
assert np.allclose(found, rutherford, rtol=1e-6)

# Scattering table and stopping powers
p_max = 0.15                                # largest impact parameter, nm
E_table = np.geomspace(20, 8000, 70)
p_table = np.linspace(0, p_max, 301)
table = half_angle_sine_squared(reduced_energy(E_table)[:, None],
                                p_table[None, :] / a_scr, universal_screening)
S_table = (n_atoms * gamma * E_table
           * simpson(2 * np.pi * p_table * table, x=p_table, axis=1))
S_spline = CubicSpline(np.log(E_table), S_table)


def nuclear(E):
    return S_spline(np.log(E))


v_per_root_E = np.sqrt(2 * const.e / (M1 * const.atomic_mass))
v_bohr = const.alpha * const.c
electronic_factor = (n_atoms * 8 * np.pi * coulomb * bohr * Z1**(7 / 6) * Z2
                     / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
                     * v_per_root_E / v_bohr)      # Se = factor*sqrt(E)
S0, Se0 = float(nuclear(E0)), electronic_factor * np.sqrt(E0)
eps0 = reduced_energy(E0)
fit = np.log(1 + 1.1383 * eps0) / (
    2 * (eps0 + 0.01321 * eps0**0.21226 + 0.19593 * eps0**0.5))
S_fit = n_atoms * np.pi * a_scr**2 * gamma * E0 * fit / eps0
assert abs(S0 / S_fit - 1) < 0.06           # the fit is good to a few percent


def lab_cosine(sine_squared):
    cos_cm = 1 - 2 * sine_squared
    return (cos_cm + mass_ratio) / np.sqrt(
        1 + 2 * mass_ratio * cos_cm + mass_ratio**2)


sin2_E0 = half_angle_sine_squared(eps0, p_table / a_scr, universal_screening)
transport_length = 1 / (n_atoms * simpson(
    2 * np.pi * p_table * (1 - lab_cosine(sin2_E0)), x=p_table))

# Straight track with slowing: weighted nuclear energy deposit
E_track = np.geomspace(E0, 20, 200001)
S_track = nuclear(E_track)
S_total = S_track + electronic_factor * np.sqrt(E_track)
path = cumulative_trapezoid(1 / S_total, E0 - E_track, initial=0)


def deposit(c, weight):
    return trapezoid(S_track / S_total * weight(path * c), E0 - E_track)


def exponential_layer(depth):
    return lambda z: np.exp(-z / depth)


def sharp_layer(z):
    return (z < lam).astype(float)


# First-order slowing correction: remaining error must be second order
kappa = float(S_spline(np.log(E0), 1)) / E0 * (1 + Se0 / S0)
errors = [deposit(1, exponential_layer(d)) / (S0 * d) - (1 - kappa * d)
          for d in (0.5, 0.25)]
assert 3 < errors[0] / errors[1] < 5
# Stopping falls along the track, so Y*cos(theta) must fall with angle
assert np.all(np.diff(S_track) < 0)
angles = np.array([0, 30, 45, 60, 75, 85])
cosines = np.cos(np.radians(angles))
straight = np.array([deposit(c, exponential_layer(lam)) for c in cosines])
straight_ratio = straight / straight[0]
assert np.all(np.diff(straight * cosines) < 0)
assert np.all(np.diff(straight) > 0)
# A layer much thicker than the range must remove the rise
thick_ratio = (deposit(0.5, exponential_layer(200.0))
               / deposit(1.0, exponential_layer(200.0)))
assert abs(thick_ratio - 1) < 0.03

# Collision-by-collision simulation
rng = np.random.default_rng(12345)
n_ions = 80000
free_path = 1 / (n_atoms * np.pi * p_max**2)
log_step = np.log(E_table[1] / E_table[0])


def simulate(c_start, deflect):
    """Mean deposit (exponential, sharp layer), standard error, reflection."""
    score, score_sharp = np.zeros(n_ions), np.zeros(n_ions)
    ion = np.arange(n_ions)
    z, c, E = np.zeros(n_ions), np.full(n_ions, c_start), np.full(n_ions, E0)
    reflected = 0
    while ion.size:
        flight = rng.exponential(free_path, ion.size)
        z = z + flight * c
        E = E - electronic_factor * np.sqrt(E) * flight
        reflected += np.count_nonzero(z <= 0)
        keep = (z > 0) & (z < 12 * lam) & (E > 25)
        ion, z, c, E = ion[keep], z[keep], c[keep], E[keep]
        p = p_max * np.sqrt(rng.random(ion.size))
        sin2 = map_coordinates(table, [np.log(E / E_table[0]) / log_step,
                                       p / p_table[1]],
                               order=1, mode='nearest')
        transfer = gamma * E * sin2
        score[ion] += transfer * np.exp(-z / lam)
        score_sharp[ion] += transfer * (z < lam)
        E = E - transfer
        if deflect:
            turn = np.clip(lab_cosine(sin2), -1, 1)
            azimuth = 2 * np.pi * rng.random(ion.size)
            c = c * turn + np.sqrt(np.maximum(0, (1 - c**2) * (1 - turn**2))
                                   ) * np.cos(azimuth)
            c = np.clip(c, -1, 1)
    return (score.mean(), score_sharp.mean(),
            score.std() / np.sqrt(n_ions), reflected / n_ions)


# Deflection off: simulated deposits against the track integral
control = []
for c in (1.0, 0.5):
    run = simulate(c, False)
    control.append(run)
    assert abs(run[0] / deposit(c, exponential_layer(lam)) - 1) < 0.03
    assert abs(run[1] / deposit(c, sharp_layer) - 1) < 0.03
# Deflection on: size of the error made by the straight track
full = np.array([simulate(c, True) for c in cosines])
full_ratio = full[:, 0] / full[0, 0]
ratio_error = full_ratio * np.hypot(full[:, 2] / full[:, 0],
                                    full[0, 2] / full[0, 0])
ratio_error[0] = 0.0
assert abs(full_ratio[1] * cosines[1] - 1) < 0.10
assert abs(full_ratio[2] * cosines[2] - 1) < 0.20
assert full_ratio[-1] < 1 / cosines[-1]

# Recoil spread with forward shift
sigma = 1.5


def recoil_parts(shift):
    tail = (np.exp(sigma**2 / (2 * lam**2) - shift / lam)
            * norm.cdf(shift / sigma - sigma / lam))
    return norm.cdf(-shift / sigma) + tail, tail


def recoil_yield(c, delta):
    return lam * recoil_parts(delta * c)[0] / c


def recoil_exponent(delta):
    whole, tail = recoil_parts(delta)
    return 1 + delta / lam * tail / whole


nodes, weights = np.polynomial.legendre.leggauss(300)
s_nodes, s_weights = 25 * (nodes + 1), 25 * weights
z_nodes, z_weights = 10 * (nodes + 1), 10 * weights
for delta in (0.0, 1.0):
    for c in (1.0, 0.6):
        kernel = norm.pdf(z_nodes[:, None], (s_nodes[None, :] + delta) * c,
                          sigma)
        direct = (z_weights * np.exp(-z_nodes / lam)) @ kernel @ s_weights
        assert abs(direct / recoil_yield(c, delta) - 1) < 1e-6
shifts = (0.0, 0.5, 1.0)
for delta in shifts:
    h = 1e-4
    slope = -(np.log(recoil_yield(1 + h, delta))
              - np.log(recoil_yield(1 - h, delta))) / (
                  np.log(1 + h) - np.log(1 - h))
    assert abs(slope - recoil_exponent(delta)) < 1e-5

print(f"Ion energy: {E0:.0f} eV; escape depth: {lam:.2f} nm")
print(f"Ti density (rough): {density:.1f} g/cm3 = {n_atoms:.1f} atoms/nm3")
print(f"Screening length: {a_scr:.5f} nm; reduced energy: {eps0:.4f}")
print(f"Nuclear stopping S, scattering integral: {S0:.0f} eV/nm")
print(f"Nuclear stopping S, universal fit: {S_fit:.0f} eV/nm")
print(f"Electronic stopping Se: {Se0:.0f} eV/nm")
print(f"Straight path down to 20 eV: {path[-1]:.2f} nm")
print(f"Transport length for deflection: {transport_length:.1f} nm")
print(f"Slowing coefficient kappa: {kappa:.4f} 1/nm")
print(f"kappa*lam at normal incidence: {kappa * lam:.4f}")
print(f"S*lam, normal incidence: {S0 * lam:.1f} eV")
print(f"Track integral, 0 deg: {straight[0]:.1f} eV")
print(f"Track integral, 60 deg: {straight[3]:.1f} eV")
for name, run in zip(("0 deg", "60 deg"), control):
    print(f"Simulation without deflection, {name}: {run[0]:.1f}"
          f" +- {run[2]:.1f} eV; sharp layer {run[1]:.1f} eV")
print(f"Sharp-layer track integral, 0 and 60 deg: "
      f"{deposit(1.0, sharp_layer):.1f}, {deposit(0.5, sharp_layer):.1f} eV")
print(f"Y(60)/Y(0) for escape depth 200 nm: {thick_ratio:.3f}")
print("Yield ratios Y(theta)/Y(0), dimensionless:")
print("deg  path in layer/nm  1/cos  straight+slowing  with deflection")
for i, angle in enumerate(angles):
    print(f"{angle:3d}  {lam / cosines[i]:8.3f}  {1 / cosines[i]:8.3f}"
          f"  {straight_ratio[i]:8.3f}  {full_ratio[i]:8.3f}"
          f" +- {ratio_error[i]:.3f}")
print("deg  reflected ion fraction  cos*Y ratio (recession speed)")
for i, angle in enumerate(angles):
    print(f"{angle:3d}  {full[i, 3]:.4f}  {cosines[i] * full_ratio[i]:.3f}")
print(f"Deposit with deflection, 0 deg: {full[0, 0]:.1f}"
      f" +- {full[0, 2]:.1f} eV")
print(f"Recoil spread width sigma (trial value): {sigma:.1f} nm")
for delta in shifts:
    print(f"Forward shift {delta:.1f} nm: exponent f = "
          f"{recoil_exponent(delta):.3f}; Y(45)/Y(0) = "
          f"{recoil_yield(cosines[2], delta) / recoil_yield(1, delta):.3f}")
print("verified")
```

Running it gives:

```
Ion energy: 5000 eV; escape depth: 0.50 nm
Ti density (rough): 4.5 g/cm3 = 56.6 atoms/nm3
Screening length: 0.01177 nm; reduced energy: 0.0563
Nuclear stopping S, scattering integral: 614 eV/nm
Nuclear stopping S, universal fit: 613 eV/nm
Electronic stopping Se: 87 eV/nm
Straight path down to 20 eV: 10.99 nm
Transport length for deflection: 10.9 nm
Slowing coefficient kappa: 0.0329 1/nm
kappa*lam at normal incidence: 0.0164
S*lam, normal incidence: 306.9 eV
Track integral, 0 deg: 301.5 eV
Track integral, 60 deg: 590.3 eV
Simulation without deflection, 0 deg: 295.7 +- 1.8 eV; sharp layer 297.5 eV
Simulation without deflection, 60 deg: 579.4 +- 2.5 eV; sharp layer 597.7 eV
Sharp-layer track integral, 0 and 60 deg: 304.3, 603.2 eV
Y(60)/Y(0) for escape depth 200 nm: 1.011
Yield ratios Y(theta)/Y(0), dimensionless:
deg  path in layer/nm  1/cos  straight+slowing  with deflection
  0     0.500     1.000     1.000     1.000 +- 0.000
 30     0.577     1.155     1.151     1.172 +- 0.010
 45     0.707     1.414     1.403     1.508 +- 0.012
 60     1.000     2.000     1.958     2.190 +- 0.016
 75     1.932     3.864     3.591     3.443 +- 0.024
 85     5.737    11.474     7.844     4.135 +- 0.028
deg  reflected ion fraction  cos*Y ratio (recession speed)
  0  0.0241  1.000
 30  0.0477  1.015
 45  0.0924  1.066
 60  0.1876  1.095
 75  0.3711  0.891
 85  0.5815  0.360
Deposit with deflection, 0 deg: 321.5 +- 2.0 eV
Recoil spread width sigma (trial value): 1.5 nm
Forward shift 0.0 nm: exponent f = 1.000; Y(45)/Y(0) = 1.414
Forward shift 0.5 nm: exponent f = 1.256; Y(45)/Y(0) = 1.520
Forward shift 1.0 nm: exponent f = 1.643; Y(45)/Y(0) = 1.688
verified
```
